# Polarization selection rules at the zone centre of β-Ga2O3: a program that tests the result

```python
"""Dipole selection rules at the zone centre of beta-Ga2O3 (point group C2h).

Result under test: an Ag conduction state couples only to Au valence states
for light polarized along b, and only to Bu valence states for light polarized
in the a-c plane.  Ag and Bg valence states are dark.
Symbols: x along a, y along b (twofold axis), z perpendicular to a and b;
H(k) Bloch Hamiltonian in eV, k in 1/angstrom; V = dH/dk = hbar*velocity in
eV angstrom; momentum strength = 2|p|^2/m in eV with p = m*velocity.
Model 1: tight binding, Ga s and O p orbitals.  Model 2: plane waves in a
smooth local potential, with the canonical momentum.
Lattice data and energies are rough or round model inputs.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

HB2M = sc.hbar**2 / sc.m_e / sc.e * 1e20      # hbar^2/m in eV angstrom^2
HC = sc.h * sc.c / sc.e * 1e9                 # h*c in eV nm

# ---------- crystal ----------
len_a, len_b, len_c, beta = 12.2, 3.04, 5.80, 104.0
A = np.array([len_a, 0, 0])
B = np.array([0, len_b, 0])
C = len_c * np.array([np.cos(np.radians(beta)), 0, np.sin(np.radians(beta))])
prim = np.array([(A - B) / 2, (A + B) / 2, C])
sites = [(0.09, 0.79), (0.34, 0.69), (0.17, 0.10), (0.50, 0.26), (0.83, 0.44)]
pos = np.array([s * (x * A + z * C) for x, z in sites for s in (1, -1)])
is_s = [True] * 4 + [False] * 6
size = [1 if s else 3 for s in is_s]
start = np.concatenate([[0], np.cumsum(size)])
block = [slice(start[i], start[i + 1]) for i in range(10)]
NORB, NVAL = 22, 18
shifts = np.array([i * A + j * B + l * C + h * (A + B) / 2
                   for i in range(-3, 4) for j in range(-3, 4)
                   for l in range(-3, 4) for h in (0, 1)])
V_SS, V_SP, V_PPS, V_PPP = -0.4, 2.5, 0.6, -0.15   # eV at 3.1, 1.9, 2.8, 2.8 A, before the smooth cutoff


def bonds(points):
    d = points[None, :, None] - points[:, None, None] + shifts[None, None]
    r = np.linalg.norm(d, axis=-1)
    i, j, t = np.where((r > 0.1) & (r < 4.2))
    return i, j, d[i, j, t], r[i, j, t]


def build(points, k, e_s):
    """Bloch Hamiltonian and its k-gradient."""
    H = np.zeros((NORB, NORB), complex)
    V = np.zeros((3, NORB, NORB), complex)
    for i, j, d, r in zip(*bonds(points)):
        u = d / r
        if is_s[i] and is_s[j]:
            t = np.array([[V_SS * (3.1 / r)**2]])
        elif is_s[i]:
            t = V_SP * (1.9 / r)**2 * u[None, :]
        elif is_s[j]:
            t = -V_SP * (1.9 / r)**2 * u[:, None]
        else:
            t = (2.8 / r)**2 * ((V_PPS - V_PPP) * np.outer(u, u)
                                + V_PPP * np.eye(3))
        t = t / (1 + np.exp((r - 3.3) / 0.1)) * np.exp(1j * np.dot(k, d))
        H[block[i], block[j]] += t
        for q in range(3):
            V[q, block[i], block[j]] += 1j * d[q] * t
    H[range(4), range(4)] += e_s
    return H, V


# ---------- symmetry ----------
ops = [np.diag([-1., 1., -1.]), -np.eye(3), np.diag([1., -1., 1.])]
names = {(1, 1, 1): "Ag", (-1, 1, -1): "Bg",
         (1, -1, -1): "Au", (-1, -1, 1): "Bu"}


def orbital_matrix(R):
    D = np.zeros((NORB, NORB))
    for i in range(10):
        hits = []
        for j in range(10):
            n = (R @ pos[i] - pos[j]) @ np.linalg.inv(prim)
            if is_s[i] == is_s[j] and np.allclose(n, np.round(n), atol=1e-8):
                hits.append(j)
        assert len(hits) == 1
        D[block[hits[0]], block[i]] = np.eye(1) if is_s[i] else R
    return D


def characters(U, matrices):
    ch = np.array([np.real(np.sum(U.conj() * (D @ U), axis=0))
                   for D in matrices]).T
    assert np.max(np.abs(np.abs(ch) - 1)) < 1e-7
    return np.round(ch).astype(int)


def check_rule(ch, M):
    """Largest forbidden element; smallest Ag-Au (y), Ag-Bu (x, z) maximum."""
    lab = np.array([names[tuple(int(v) for v in row)] for row in ch])
    worst = 0.0
    for q in range(3):
        inv = (1 + sum(np.outer(ch[:, g], ch[:, g]) * ops[g][q, q]
                       for g in range(3))) / 4
        worst = max(worst, np.max(np.abs(M[q])[inv < 0.5]))
    seen = []
    for q, odd in ((0, "Bu"), (1, "Au"), (2, "Bu")):
        seen.append(np.max(np.abs(M[q][np.ix_(lab == "Ag", lab == odd)])))
    return lab, worst, min(seen)


# ---------- tight-binding states ----------
zero = np.zeros(3)
GAP = 4.9


def gap_error(e_s):
    w = np.linalg.eigvalsh(build(pos, zero, e_s)[0])
    return w[NVAL] - w[NVAL - 1] - GAP


e_s = brentq(gap_error, 2.0, 25.0, xtol=1e-10)
H0, V0 = build(pos, zero, e_s)
assert np.allclose(H0, H0.conj().T)
ktest, step = np.array([0.11, 0.07, -0.05]), 1e-4
Vtest = build(pos, ktest, e_s)[1]
for q in range(3):
    dk = step * np.eye(3)[q]
    fd = (build(pos, ktest + dk, e_s)[0]
          - build(pos, ktest - dk, e_s)[0]) / (2 * step)
    assert np.max(np.abs(fd - Vtest[q])) < 1e-5
Ds = [orbital_matrix(R) for R in ops]
for D in Ds:
    assert np.allclose(D @ H0, H0 @ D, atol=1e-10)
E, U = np.linalg.eigh(H0)
M = np.array([U.conj().T @ v @ U for v in V0])
lab, worst_tb, seen_tb = check_rule(characters(U, Ds), M)
assert worst_tb < 1e-8 and seen_tb > 0.1
count = {n: int(np.sum(lab[:NVAL] == n)) for n in ("Ag", "Bg", "Au", "Bu")}
assert count == {"Ag": 6, "Bg": 3, "Au": 3, "Bu": 6}

# ---------- plane-wave check with canonical momentum ----------
recip = 2 * np.pi * np.linalg.inv(prim).T
G = np.array([np.array(n) @ recip
              for n in itertools.product(range(-6, 7), repeat=3)])
G = G[np.linalg.norm(G, axis=1) < 4.2]
dG = G[:, None] - G[None]
depth = np.array([100.0] * 4 + [150.0] * 6)      # eV angstrom^3
pot = -sum(w * np.exp(-1j * dG @ r) for w, r in zip(depth, pos))
pot = pot * np.exp(-np.sum(dG**2, axis=2) * 0.5**2 / 2)
pot = pot / abs(np.linalg.det(prim))
Epw, Upw = np.linalg.eigh(np.diag(HB2M / 2 * np.sum(G**2, axis=1)) + pot)
Upw = Upw[:, :30]
perms = []
for R in ops:
    P = (np.linalg.norm(G[:, None] - (G @ R.T)[None], axis=2) < 1e-7)
    assert np.all(P.sum(axis=0) == 1)
    perms.append(P.astype(float))
Mpw = np.array([Upw.conj().T @ (G[:, q, None] * Upw) for q in range(3)])
_, worst_pw, seen_pw = check_rule(characters(Upw, perms), Mpw)
assert worst_pw < 1e-7 and seen_pw > 0.01

# ---------- example transitions ----------
ic = next(n for n in range(NVAL, NORB) if lab[n] == "Ag")
S = 2 * np.abs(M[:, ic, :])**2 / HB2M
S_b, S_perp = S[1], S[0] + S[2]


def highest_bright(name, strength):
    idx = [n for n in range(NVAL) if lab[n] == name]
    top = max(strength[n] for n in idx)
    return max(n for n in idx if strength[n] >= 0.2 * top)


nAu, nBu = highest_bright("Au", S_b), highest_bright("Bu", S_perp)
nDark = max(n for n in range(NVAL) if lab[n] in ("Ag", "Bg"))
vec = M[[0, 2], ic, nBu]
ev, axes = np.linalg.eigh(np.real(np.outer(vec, vec.conj())))
assert ev[0] < 1e-12 * ev[1]                  # linear dipole in a-c plane
angle = np.degrees(np.arctan2(axes[1, 1], axes[0, 1])) % 180


# ---------- neglected effects ----------
def strengths(H, V, c0, v0):
    """Strengths for x, y, z of the states that continue c0 and v0."""
    W = np.linalg.eigh(H)[1]
    pick = []
    for ref in (c0, v0):
        weight = np.sum(np.abs(ref.conj().T @ W)**2, axis=0)
        pick.append(W[:, np.argsort(weight)[-ref.shape[1]:]])
    return np.array([np.sum(np.abs(pick[0].conj().T @ v @ pick[1])**2)
                     for v in V]) * 2 / HB2M


def ratios(sAu, sBu):
    return np.array([(sAu[0] + sAu[2]) / sAu[1], sBu[1] / (sBu[0] + sBu[2])])


def col(n):
    return U[:, [n]]


def leak_k(k):
    H, V = build(pos, k, e_s)
    return ratios(strengths(H, V, col(ic), col(nAu)),
                  strengths(H, V, col(ic), col(nBu)))


def dark_k(k):
    H, V = build(pos, k, e_s)
    return np.sum(strengths(H, V, col(ic), col(nDark)))


Lfull = np.zeros((3, NORB, NORB), complex)
for q, r, s in itertools.permutations(range(3)):
    sign = np.linalg.det(np.eye(3)[[q, r, s]])
    for i in range(4, 10):
        Lfull[q, start[i] + r, start[i] + s] = -1j * sign
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
V2 = np.array([np.kron(v, np.eye(2)) for v in V0])


def leak_so(zeta):
    H = np.kron(H0, np.eye(2)) + zeta / 2 * sum(
        np.kron(Lfull[q], pauli[q]) for q in range(3))
    c, a, b = [np.kron(col(n), np.eye(2)) for n in (ic, nAu, nBu)]
    return ratios(strengths(H, V2, c, a), strengths(H, V2, c, b))


diag_dir = np.ones(3) / np.sqrt(3)
power_k = np.log2(leak_k(2e-4 * diag_dir) / leak_k(1e-4 * diag_dir))
power_dark = np.log2(dark_k(2e-4 * diag_dir) / dark_k(1e-4 * diag_dir))
power_so = np.log2(leak_so(2e-4) / leak_so(1e-4))
assert np.all(np.abs(power_k - 4) < 0.05)
assert abs(power_dark - 2) < 0.05
assert np.all(np.abs(power_so - 2) < 0.05)
assert np.max(leak_k(np.array([0, 0.05, 0]))) < 1e-16
assert np.max(leak_k(np.array([0.03, 0, 0.04]))) < 1e-16

TEMP, MASS, ZETA, RMS, TILT, INDEX = 300.0, 0.3, 0.02, 0.07, 2.0, 2.0
kT = sc.k * TEMP / sc.e
k_th = np.sqrt(2 * MASS * kT / HB2M)
thermal_k, spin_orbit = leak_k(k_th * diag_dir), leak_so(ZETA)
rng = np.random.default_rng(7)
sumAu, sumBu = np.zeros(3), np.zeros(3)
SAMPLES = 60
for _ in range(SAMPLES):
    H, V = build(pos + RMS * rng.standard_normal(pos.shape), zero, e_s)
    sumAu += strengths(H, V, col(ic), col(nAu))
    sumBu += strengths(H, V, col(ic), col(nBu))
disorder = ratios(sumAu, sumBu)
assert np.min(disorder) > 1e-6                # broken symmetry must leak
q_photon = INDEX * 2 * np.pi * GAP / (HC * 10)

# ---------- report ----------
print(f"Lattice a, b, c: {len_a}, {len_b}, {len_c} angstrom; beta {beta} deg")
print("Fractional x, z of Ga1 Ga2 O1 O2 O3:", sites)
print(f"Hopping before cutoff, ss, sp, pp-sigma, pp-pi: {V_SS}, {V_SP}, {V_PPS}, {V_PPP} eV")
print(f"Ga s level above O p level: {e_s:.3f} eV")
print(f"Direct gap set at zone centre: {E[NVAL] - E[NVAL-1]:.3f} eV")
print("Valence irrep counts:", count)
print("Conduction irreps, upward:", " ".join(lab[NVAL:]))
print(f"Ag conduction state above zone-centre valence top: {E[ic]-E[NVAL-1]:.3f} eV")
print("Valence states: depth (eV), irrep, 2|p|^2/m along b, in a-c (eV)")
for n in range(NVAL - 1, NVAL - 11, -1):
    print(f"  {E[NVAL-1]-E[n]:.3f}  {lab[n]}  {S_b[n]:.4f}  {S_perp[n]:.4f}")
for name, n, s in (("Au, E along b", nAu, S_b), ("Bu, E in a-c", nBu, S_perp)):
    en = E[ic] - E[n]
    print(f"Highest bright {name}: {en:.3f} eV = {HC/en:.1f} nm, "
          f"2|p|^2/m {s[n]:.3f} eV")
print(f"Bu dipole angle from a toward c: {angle:.1f} deg")
print(f"Bu dark direction from a toward c: {(angle+90) % 180:.1f} deg")
print(f"Largest forbidden |V|, tight binding: {worst_tb:.1e} eV angstrom")
print(f"Smallest Ag-Au/Ag-Bu class maximum |V|: {seen_tb:.3f} eV angstrom")
print(f"Largest forbidden |p|/hbar, plane waves: {worst_pw:.1e} 1/angstrom")
print(f"Smallest Ag-Au/Ag-Bu class maximum: {seen_pw:.3f} 1/angstrom")
print(f"Leakage powers in k (Au, Bu): {power_k[0]:.3f}, {power_k[1]:.3f}")
print(f"Dark-state brightening power in k: {power_dark:.3f}")
print(f"Leakage powers in spin-orbit: {power_so[0]:.3f}, {power_so[1]:.3f}")
print(f"Temperature {TEMP:.0f} K, kT {kT*1000:.2f} meV; mass {MASS} m")
print(f"Au-Bu energy separation: {abs(E[nAu]-E[nBu])*1000:.1f} meV")
print(f"Thermal k: {k_th:.4f}; photon k: {q_photon:.4f} 1/angstrom")
print(f"Photon energy {GAP} eV and refractive index {INDEX} used for photon k")
print("Forbidden/allowed intensity ratios (Au state, Bu state):")
print(f"  thermal k, equal x y z parts: {thermal_k[0]:.2e}, {thermal_k[1]:.2e}")
print(f"  spin-orbit {ZETA} eV: {spin_orbit[0]:.2e}, {spin_orbit[1]:.2e}")
print(f"  displacements {RMS} angstrom rms per axis, {SAMPLES} samples: "
      f"{disorder[0]:.2e}, {disorder[1]:.2e}")
print(f"Highest dark state ({lab[nDark]}) at thermal k, 2|p|^2/m: "
      f"{dark_k(k_th*diag_dir):.4f} eV")
print(f"Polarizer tilt {TILT} deg, sin^2: {np.sin(np.radians(TILT))**2:.2e}")
print("all good")
```

Output:

```
Lattice a, b, c: 12.2, 3.04, 5.8 angstrom; beta 104.0 deg
Fractional x, z of Ga1 Ga2 O1 O2 O3: [(0.09, 0.79), (0.34, 0.69), (0.17, 0.1), (0.5, 0.26), (0.83, 0.44)]
Hopping before cutoff, ss, sp, pp-sigma, pp-pi: -0.4, 2.5, 0.6, -0.15 eV
Ga s level above O p level: 8.308 eV
Direct gap set at zone centre: 4.900 eV
Valence irrep counts: {'Ag': 6, 'Bg': 3, 'Au': 3, 'Bu': 6}
Conduction irreps, upward: Ag Bu Bu Ag
Ag conduction state above zone-centre valence top: 4.900 eV
Valence states: depth (eV), irrep, 2|p|^2/m along b, in a-c (eV)
  0.000  Ag  0.0000  0.0000
  0.113  Au  1.0997  0.0000
  0.141  Bg  0.0000  0.0000
  0.185  Bg  0.0000  0.0000
  0.244  Bu  0.0000  14.0788
  0.273  Au  14.2029  0.0000
  0.359  Bu  0.0000  18.0199
  0.639  Bu  0.0000  2.7550
  0.697  Ag  0.0000  0.0000
  0.876  Au  0.2310  0.0000
Highest bright Au, E along b: 5.173 eV = 239.7 nm, 2|p|^2/m 14.203 eV
Highest bright Bu, E in a-c: 5.144 eV = 241.0 nm, 2|p|^2/m 14.079 eV
Bu dipole angle from a toward c: 96.4 deg
Bu dark direction from a toward c: 6.4 deg
Largest forbidden |V|, tight binding: 1.0e-13 eV angstrom
Smallest Ag-Au/Ag-Bu class maximum |V|: 7.278 eV angstrom
Largest forbidden |p|/hbar, plane waves: 9.4e-14 1/angstrom
Smallest Ag-Au/Ag-Bu class maximum: 1.037 1/angstrom
Leakage powers in k (Au, Bu): 4.000, 4.000
Dark-state brightening power in k: 2.000
Leakage powers in spin-orbit: 1.999, 1.999
Temperature 300 K, kT 25.85 meV; mass 0.3 m
Au-Bu energy separation: 28.8 meV
Thermal k: 0.0451; photon k: 0.0050 1/angstrom
Photon energy 4.9 eV and refractive index 2.0 used for photon k
Forbidden/allowed intensity ratios (Au state, Bu state):
  thermal k, equal x y z parts: 6.70e-02, 4.11e-02
  spin-orbit 0.02 eV: 9.47e-02, 7.51e-02
  displacements 0.07 angstrom rms per axis, 60 samples: 2.65e-01, 2.21e-01
Highest dark state (Ag) at thermal k, 2|p|^2/m: 0.0236 eV
Polarizer tilt 2.0 deg, sin^2: 1.22e-03
all good
```
